# How lattice relaxation can make a vacancy's effective Hubbard repulsion negative: test program

```python
"""Negative effective repulsion of a vacancy coupled to one harmonic coordinate.

Result under test: U_eff = E(2) + E(0) - 2 E(1) = U - g^2/K, where E(n) is the
minimum over Q of  eps*n + U*n*(n-1)/2 - g*n*Q + K*Q^2/2.
n: electrons on the vacancy (0, 1, 2); Q: inward cation displacement (nm);
eps: one-electron level at Q = 0 from the conduction-band edge (eV);
U: repulsion at frozen Q (eV); g: coupling (eV/nm); K: stiffness (eV/nm^2).
Parameters are rough values in the regime of amorphous In-Ga-Zn oxide.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.special import logsumexp
from scipy.stats import norm

EPS, U, K, G = 0.1, 1.0, 2000.0, 60.0
GAP, BOND = 3.1, 0.20                 # eV, nm
CATION_MASS, N_CATIONS = 80.0, 4      # atomic mass units, number
KB = const.k / const.e                # eV/K
Q_NEUTRAL = 2 * G / K                 # scale for the cubic term, nm


def energy(n, q, g=G, stiffening=0.0, cubic=0.0, origin=0.0):
    elastic = 0.5 * K * (1 + stiffening * n) * q**2
    elastic *= 1 + cubic * q / Q_NEUTRAL
    return EPS * n + U * n * (n - 1) / 2 - g * (n - origin) * q + elastic


def relax(function):
    found = minimize_scalar(function, bounds=(-0.1, 0.15), method="bounded",
                            options={"xatol": 1e-10})
    assert found.success
    return found.x, found.fun


def relaxed_energies(**options):
    return np.array([relax(lambda q: energy(n, q, **options))[1]
                     for n in range(3)])


def second_difference(e):
    return e[2] + e[0] - 2 * e[1]


# Relaxed energies and displacements by numerical minimization
positions = np.array([relax(lambda q: energy(n, q))[0] for n in range(3)])
levels = relaxed_energies()
u_eff = second_difference(levels)
reduction = G**2 / K
for n in range(3):
    closed = EPS * n + U * n * (n - 1) / 2 - reduction * n**2 / 2
    assert abs(levels[n] - closed) < 1e-8
    assert abs(positions[n] - G * n / K) < 1e-6
assert abs(u_eff - (U - reduction)) < 1e-8
for q in (-0.02, 0.01, 0.06):
    assert abs(second_difference([energy(n, q) for n in range(3)]) - U) < 1e-10
for origin in (1.0, 2.0):
    shifted = second_difference(relaxed_energies(origin=origin))
    assert abs(shifted - (U - reduction)) < 1e-8

# The sign changes at the critical coupling
g_critical = np.sqrt(U * K)
assert second_difference(relaxed_energies(g=0.99 * g_critical)) > 0
assert second_difference(relaxed_energies(g=1.01 * g_critical)) < 0

# Two elastically coupled modes
stiffness = np.array([[2000.0, 400.0], [400.0, 1500.0]])
couplings = np.array([60.0, 20.0])
two_mode = []
for n in range(3):
    def two_mode_energy(q, n=n):
        return (EPS * n + U * n * (n - 1) / 2 - n * couplings @ q
                + 0.5 * q @ stiffness @ q)
    two_mode.append(minimize(two_mode_energy, np.zeros(2), method="BFGS").fun)
two_mode_formula = U - couplings @ np.linalg.solve(stiffness, couplings)
assert abs(second_difference(two_mode) - two_mode_formula) < 1e-6

# Ground-state occupation against chemical potential
step = 0.0005
mu_grid = np.arange(-3.0, 1.0, step)


def ground_occupation(e):
    return np.argmin(e[:, None] - np.arange(3)[:, None] * mu_grid, axis=0)


occupation = ground_occupation(levels)
assert not np.any(occupation == 1)
mu_pair = levels[2] / 2
assert abs(mu_grid[np.argmax(occupation == 2)] - mu_pair) < 2 * step
g_weak = 30.0
weak = ground_occupation(relaxed_energies(g=g_weak))
window = np.count_nonzero(weak == 1) * step
u_eff_weak = U - g_weak**2 / K
assert abs(window - u_eff_weak) < 2 * step

# Quantum nuclei: diagonalization in the oscillator basis of n = 0
mass = N_CATIONS * CATION_MASS * const.atomic_mass
omega = np.sqrt(K * const.e / 1e-18 / mass)
phonon = const.hbar * omega / const.e
x_zero = np.sqrt(const.hbar / (2 * mass * omega)) * 1e9
number = np.arange(700)
spectra = []
for n in range(3):
    diagonal = EPS * n + U * n * (n - 1) / 2 + phonon * (number + 0.5)
    off_diagonal = -G * n * x_zero * np.sqrt(number[1:])
    spectra.append(eigvalsh_tridiagonal(diagonal, off_diagonal))
u_eff_quantum = second_difference([s[0] for s in spectra])
assert abs(u_eff_quantum - (U - reduction)) < 1e-8


# Singly occupied fraction: quantum partition sum against closed form
def single_fraction(temperature):
    return 1 / (1 + np.exp(-(U - reduction) / (2 * KB * temperature)))


temperatures = (300.0, 350.0, 623.0)
for temperature in temperatures:
    kt = KB * temperature
    logs = np.array([np.log((1, 2, 1)[n]) + n * mu_pair / kt
                     + logsumexp(-spectra[n] / kt) for n in range(3)])
    summed = np.exp(logs[1] - logsumexp(logs))
    assert abs(summed / single_fraction(temperature) - 1) < 1e-5

# Vertical and thermal ionization of the relaxed neutral vacancy
optical = energy(1, positions[2]) - energy(2, positions[2])
thermal = levels[1] - levels[2]
assert abs(optical - (2 * reduction - EPS - U)) < 1e-5
assert abs(optical - thermal - reduction / 2) < 1e-5

# Neglected effects, sized for the same parameters
stiff = [second_difference(relaxed_energies(stiffening=s)) for s in (-0.1, 0.1)]
cubic = [second_difference(relaxed_energies(cubic=c)) for c in (-0.1, 0.1)]

HOP, BAND = 0.5, 2.0                  # hopping, representative band state, eV


def hybrid_energy(n, q):
    """Lowest n-electron energy of vacancy orbital plus one band state."""
    site = EPS - G * q
    if n == 0:
        electronic = 0.0
    elif n == 1:
        electronic = np.linalg.eigvalsh([[site, HOP], [HOP, BAND]])[0]
    else:
        h = np.sqrt(2) * HOP
        electronic = np.linalg.eigvalsh([[2 * site + U, h, 0],
                                         [h, site + BAND, h],
                                         [0, h, 2 * BAND]])[0]
    return electronic + 0.5 * K * q**2


hybrid = second_difference([relax(lambda q: hybrid_energy(n, q))[1]
                            for n in range(3)])

DENSITY, BAND_MASS = 1e19, 0.34       # cm^-3, electron masses
spacing = (DENSITY * 1e-21) ** (-1 / 3)
binding = -(energy(1, positions[1]) - energy(0, positions[1]))
decay = np.sqrt(2 * BAND_MASS * const.m_e * binding * const.e) / const.hbar / 1e9
transfer = binding * np.exp(-decay * spacing)

EPS_INF, EPS_STATIC, RADIUS = 4.0, 10.0, 0.4     # last in nm
born = (const.e / (8 * np.pi * const.epsilon_0 * RADIUS * 1e-9)
        * (1 / EPS_INF - 1 / EPS_STATIC))
polarization = second_difference([-born * (2 - n)**2 for n in range(3)])

SPREAD = 0.10                        # relative standard deviation of g
quantiles = (np.arange(200000) + 0.5) / 200000
g_sites = G * (1 + SPREAD * norm.ppf(quantiles))
positive_share = np.mean(U - g_sites**2 / K > 0)
assert abs(positive_share - norm.cdf((g_critical / G - 1) / SPREAD)) < 2e-5

print(f"Repulsion at frozen lattice U = {U:.2f} eV")
print(f"One-electron level eps = {EPS:.2f} eV from band edge")
print(f"Stiffness K = {K:.0f} eV/nm^2")
print(f"Coupling g = {G:.1f} eV/nm")
print(f"Critical coupling sqrt(U K) = {g_critical:.1f} eV/nm")
print(f"Reduction g^2/K = {reduction:.2f} eV")
for n in range(3):
    print(f"n = {n}: Q = {abs(positions[n]):.3f} nm, E = {levels[n] + 0.0:.2f} eV")
print(f"Effective repulsion, minimized = {u_eff:.3f} eV")
print(f"Effective repulsion, quantum nuclei = {u_eff_quantum:.3f} eV")
print(f"Level (2+/+) = {levels[1] - levels[0]:.2f} eV from band edge")
print(f"Level (+/0) = {levels[2] - levels[1]:.2f} eV from band edge")
print(f"Level (2+/0) = {mu_pair:.2f} eV from band edge")
print(f"Weak coupling g = {g_weak:.1f} eV/nm: U_eff = {u_eff_weak:.2f} eV")
print(f"Weak coupling: scanned n = 1 window = {window:.3f} eV")
print(f"Two-mode test: U_eff = {two_mode_formula:.3f} eV")
print(f"Cations moving = {N_CATIONS}, mass of each = {CATION_MASS:.0f} u")
print(f"Phonon energy = {1000 * phonon:.1f} meV")
print(f"Relaxation energy at n = 1 = {reduction / 2:.2f} eV")
print(f"Relaxation at n = 1 in phonons = {reduction / 2 / phonon:.1f}")
for temperature in temperatures:
    print(f"Fraction n = 1 at (2+/0), {temperature:.0f} K = "
          f"{single_fraction(temperature):.2e}")
print(f"Neutral vacancy, vertical ionization = {optical:.2f} eV")
print(f"Neutral vacancy, thermal ionization = {thermal:.2f} eV")
print(f"Band gap (rough) = {GAP:.1f} eV")
print(f"Bond length (rough) = {BOND:.2f} nm")
print(f"Displacement at n = 2 / bond = {100 * positions[2] / BOND:.0f} %")
print(f"U_eff, K changed -10 % per electron = {stiff[0]:.2f} eV")
print(f"U_eff, K changed +10 % per electron = {stiff[1]:.2f} eV")
print(f"U_eff, cubic term -10 % at Q = 0.06 nm = {cubic[0]:.2f} eV")
print(f"U_eff, cubic term +10 % at Q = 0.06 nm = {cubic[1]:.2f} eV")
print(f"Hybridization: hopping = {HOP:.1f} eV, band state = {BAND:.1f} eV")
print(f"U_eff with hybridization = {hybrid:.3f} eV")
print(f"Vacancy density = {DENSITY:.0e} cm^-3, spacing = {spacing:.2f} nm")
print(f"Band mass = {BAND_MASS:.2f} m_e, vertical binding = {binding:.2f} eV")
print(f"Wave-function decay constant = {decay:.2f} 1/nm")
print(f"Tunnelling energy between evenly spaced vacancies = {transfer:.1e} eV")
print(f"Permittivities: fast = {EPS_INF:.0f}, static = {EPS_STATIC:.0f}")
print(f"Polarization cavity radius = {RADIUS:.1f} nm")
print(f"Long-range polarization shift of U_eff = {polarization:.2f} eV")
print(f"Spread of g between sites = {100 * SPREAD:.0f} %")
print(f"Share of sites with U_eff > 0 = {100 * positive_share:.2f} %")
print("tests ok")
```

It prints:

```
Repulsion at frozen lattice U = 1.00 eV
One-electron level eps = 0.10 eV from band edge
Stiffness K = 2000 eV/nm^2
Coupling g = 60.0 eV/nm
Critical coupling sqrt(U K) = 44.7 eV/nm
Reduction g^2/K = 1.80 eV
n = 0: Q = 0.000 nm, E = 0.00 eV
n = 1: Q = 0.030 nm, E = -0.80 eV
n = 2: Q = 0.060 nm, E = -2.40 eV
Effective repulsion, minimized = -0.800 eV
Effective repulsion, quantum nuclei = -0.800 eV
Level (2+/+) = -0.80 eV from band edge
Level (+/0) = -1.60 eV from band edge
Level (2+/0) = -1.20 eV from band edge
Weak coupling g = 30.0 eV/nm: U_eff = 0.55 eV
Weak coupling: scanned n = 1 window = 0.550 eV
Two-mode test: U_eff = -0.845 eV
Cations moving = 4, mass of each = 80 u
Phonon energy = 16.2 meV
Relaxation energy at n = 1 = 0.90 eV
Relaxation at n = 1 in phonons = 55.7
Fraction n = 1 at (2+/0), 300 K = 1.91e-07
Fraction n = 1 at (2+/0), 350 K = 1.74e-06
Fraction n = 1 at (2+/0), 623 K = 5.81e-04
Neutral vacancy, vertical ionization = 2.50 eV
Neutral vacancy, thermal ionization = 1.60 eV
Band gap (rough) = 3.1 eV
Bond length (rough) = 0.20 nm
Displacement at n = 2 / bond = 30 %
U_eff, K changed -10 % per electron = -1.50 eV
U_eff, K changed +10 % per electron = -0.36 eV
U_eff, cubic term -10 % at Q = 0.06 nm = -1.18 eV
U_eff, cubic term +10 % at Q = 0.06 nm = -0.58 eV
Hybridization: hopping = 0.5 eV, band state = 2.0 eV
U_eff with hybridization = -0.777 eV
Vacancy density = 1e+19 cm^-3, spacing = 4.64 nm
Band mass = 0.34 m_e, vertical binding = 1.70 eV
Wave-function decay constant = 3.89 1/nm
Tunnelling energy between evenly spaced vacancies = 2.4e-08 eV
Permittivities: fast = 4, static = 10
Polarization cavity radius = 0.4 nm
Long-range polarization shift of U_eff = -0.54 eV
Spread of g between sites = 10 %
Share of sites with U_eff > 0 = 0.54 %
tests ok
```
